# Saddle-search settings and the diffusivity tensor of trapped interstitials: test program

```python
"""Diffusivity tensor of an interstitial on a periodic jump network.

Result under test:
    D = 1/2 sum_e p_i w_e d_e d_e^T - sum_i p_i b_i chi_i^T,   Q chi = -b
p_i   stationary probability of site i      w_e  rate of jump e (i -> j)
d_e   displacement of jump e                b_i  sum of w_e d_e leaving site i
Q     rate matrix, rows summing to zero     chi  corrector (a length vector)
Detailed balance is assumed. Independent roads: Bloch eigenvalues,
characteristic functions, the series-resistor law and kinetic Monte Carlo.
Example: nitrogen on octahedral sites of bcc iron with a trapping solute.
Units: nm, eV, K, s; diffusivities are printed in cm2/s.
"""
from collections import namedtuple
from itertools import product
import numpy as np
from scipy.constants import k as k_joule, e as charge, h as planck
from scipy.linalg import expm
from scipy.optimize import brentq

Network = namedtuple("Network", "start end disp p w energy")
K_EV = k_joule / charge
CM2 = 1e-14                     # one nm2 in cm2


def make_network(start, end, disp, energy, saddle, kT, nu):
    weight = np.exp(-(energy - energy.min()) / kT)
    w = nu * np.exp(-(saddle - energy[start]) / kT)
    return Network(start, end, disp, weight / weight.sum(), w, energy)


def rate_matrix(net):
    n = len(net.p)
    Q = np.zeros((n, n))
    np.add.at(Q, (net.start, net.end), net.w)
    Q[np.arange(n), np.arange(n)] -= np.bincount(net.start, net.w, n)
    return Q


def quadratic_form(net, chi):
    g = net.disp + chi[net.end] - chi[net.start]
    c = net.p[net.start] * net.w
    return 0.5 * (g * c[:, None]).T @ g


def solve_corrector(net):
    """Return D, the uncorrelated tensor and the corrector."""
    n = len(net.p)
    b = np.zeros((n, 3))
    np.add.at(b, net.start, net.w[:, None] * net.disp)
    K = -net.p[:, None] * rate_matrix(net)
    f = net.p[:, None] * b
    chi = np.zeros((n, 3))
    chi[1:] = np.linalg.solve(K[1:, 1:], f[1:])      # site 0 is pinned
    chi -= net.p @ chi
    bare = quadratic_form(net, np.zeros((n, 3)))
    return bare - f.T @ chi, bare, chi


def bloch_slow_eigenvalue(net, k):
    n = len(net.p)
    H = np.zeros((n, n), complex)
    ratio = np.sqrt(net.p[net.start] / net.p[net.end])
    np.add.at(H, (net.start, net.end),
              net.w * ratio * np.exp(1j * net.disp @ k))
    H[np.arange(n), np.arange(n)] -= np.bincount(net.start, net.w, n)
    return np.linalg.eigvalsh(H)[-1]


def msd_formula(net, D, chi, t):
    """Mean-square displacement per axis from a stationary start."""
    relaxed = chi - expm(rate_matrix(net) * t) @ chi
    return 2 * np.diag(D) * t + 2 * np.sum(net.p[:, None] * chi * relaxed, 0)


def chain(energy, saddle):
    n = len(energy)
    i = np.arange(n)
    j = (i + 1) % n
    disp = np.zeros((2 * n, 3))
    disp[:n, 0], disp[n:, 0] = 1, -1
    return make_network(np.r_[i, j], np.r_[j, i], disp, energy,
                        np.r_[saddle, saddle], 1.0, 1.0)


rng = np.random.default_rng(12345)

# ---- chains: series-resistor law
E1, S1 = rng.uniform(-2, 0, 6), rng.uniform(1, 3, 6)
D_chain = solve_corrector(chain(E1, S1))[0][0, 0]
D_series = 36 / (np.exp(-E1).sum() * np.exp(S1).sum())
assert abs(D_chain / D_series - 1) < 1e-9
two = chain(np.zeros(2), np.array([0.0, -np.log(4.0)]))
D_two, bare_two, chi_two = solve_corrector(two)
print("Two-site chain, spacing 1, rates 1 and 4 (reduced units)")
print(f"  uncorrelated D = {bare_two[0, 0]:.4f}, full D = {D_two[0, 0]:.4f}")
print(f"  corrector on the two sites = {chi_two[0, 0]:.4f}, {chi_two[1, 0]:.4f}")

# ---- random oblique network without symmetry
n_rand = 5
cell = np.array([[1.0, 0.1, 0.0], [0.3, 1.2, 0.1], [0.2, -0.1, 0.9]])
first = np.r_[np.arange(4), rng.integers(0, n_rand, 18)]
second = np.r_[np.arange(1, 5), rng.integers(0, n_rand, 18)]
shift = rng.integers(-1, 2, (22, 3)) @ cell
E_r, S_r = rng.uniform(0, 2, n_rand), rng.uniform(2, 4, 22)


def random_network(position):
    d = position[second] + shift - position[first]
    return make_network(np.r_[first, second], np.r_[second, first],
                        np.r_[d, -d], E_r, np.r_[S_r, S_r], 1.0, 1.0)


pos_a, pos_b = rng.random((2, n_rand, 3))
net_r = random_network(pos_a)
D_r, bare_r, chi_r = solve_corrector(net_r)
D_moved, bare_moved, _ = solve_corrector(random_network(pos_b))
scale = np.trace(D_r)
assert np.abs(net_r.p @ rate_matrix(net_r)).max() < 1e-12
assert np.allclose(D_r, D_r.T, atol=1e-10 * scale)
assert np.allclose(D_r, D_moved, atol=1e-9 * scale)
assert np.abs(bare_r - bare_moved).max() > 1e-3 * scale
assert np.allclose(D_r, quadratic_form(net_r, chi_r), atol=1e-10 * scale)
for _ in range(20):             # any trial corrector bounds D from above
    excess = quadratic_form(net_r, rng.normal(size=(n_rand, 3))) - D_r
    assert np.linalg.eigvalsh(excess)[0] > -1e-10 * scale
for _ in range(10):             # long-wavelength decay rate
    u = rng.normal(size=3)
    u /= np.linalg.norm(u)
    decay = -bloch_slow_eigenvalue(net_r, 1e-3 * u) / 1e-6
    assert abs(decay - u @ D_r @ u) < 1e-4 * scale
for t in (0.5, 5.0, 50.0):      # finite times, by characteristic function
    for axis in range(3):
        Qk = np.zeros((n_rand, n_rand), complex)
        np.add.at(Qk, (net_r.start, net_r.end),
                  net_r.w * np.exp(1e-3j * net_r.disp[:, axis]))
        Qk -= np.diag(np.bincount(net_r.start, net_r.w, n_rand))
        phi = (net_r.p @ expm(Qk * t)).sum()
        msd = 2 * (1 - phi.real) / 1e-6
        assert abs(msd / msd_formula(net_r, D_r, chi_r, t)[axis] - 1) < 1e-3

# ---- nitrogen in ferrite: inputs
a = 0.29                        # lattice parameter, nm
nu = 1e13                       # attempt frequency, 1/s
barrier = 0.80                  # eV
bind1, bind2 = 0.15, 0.25       # binding in shells 1 and 2, eV
split = 0.05                    # z-axis sites below x- and y-axis ones under stress, eV
T0 = 800.0                      # K
kT0 = K_EV * T0
w0 = nu * np.exp(-barrier / kT0)


def ferrite(N, solutes, T=T0, dE=split, equal_saddles=False):
    """Octahedral network; coordinates are integers in units of a/2."""
    pts = np.array(list(product(range(2 * N), repeat=3)))
    odd = (pts % 2).sum(1)
    keep = (odd == 1) | (odd == 2)
    pts, odd = pts[keep], odd[keep]
    axis = np.where(odd == 1, (pts % 2).argmax(1), (pts % 2).argmin(1))
    index = np.full((2 * N,) * 3, -1)
    index[tuple(pts.T)] = np.arange(len(pts))
    binding = np.zeros(len(pts))
    for solute in solutes:      # the strongest binding counts
        r2 = (((pts - solute + N) % (2 * N) - N) ** 2).sum(1)
        here = np.where(r2 == 1, bind1, np.where(r2 == 2, bind2, 0.0))
        binding = np.maximum(binding, here)
    energy = np.where(axis == 2, -dE, 0.0) - binding
    start, end, disp = [], [], []
    for direction in range(3):
        for sign in (1, -1):
            sel = np.flatnonzero(axis != direction)
            step = np.zeros(3, int)
            step[direction] = sign
            start.append(sel)
            end.append(index[tuple(((pts[sel] + step) % (2 * N)).T)])
            disp.append(np.tile(step * a / 2, (len(sel), 1)))
    start, end, disp = map(np.concatenate, (start, end, disp))
    assert end.min() >= 0 and np.all(np.bincount(start) == 4)
    saddle = np.full(len(start), barrier)
    if not equal_saddles:
        saddle = saddle + 0.5 * (energy[start] + energy[end])
    return make_network(start, end, disp, energy, saddle, K_EV * T, nu)


one = [np.array([1, 1, 1])]
net = ferrite(3, one)
D, bare, chi = solve_corrector(net)
D_free, bare_free, _ = solve_corrector(ferrite(3, []))
D_nostress = solve_corrector(ferrite(3, one, dE=0.0))[0]
Z = 2 + np.exp(split / kT0)
assert abs(D_free[2, 2] / (w0 * a**2 / (2 * Z)) - 1) < 1e-9
assert abs(D_free[0, 0] / D_free[2, 2] / np.exp(split / (2 * kT0)) - 1) < 1e-9
assert np.ptp(np.diag(D_nostress)) < 1e-8 * D_nostress[0, 0]
assert D[2, 2] < D_nostress[2, 2]
flat = ferrite(3, one, equal_saddles=True)
D_flat, bare_flat, _ = solve_corrector(flat)
assert np.allclose(D_flat, bare_flat, atol=1e-9 * D_flat[0, 0])
D_flat_law = w0 * a**2 / 6 / np.mean(np.exp(-flat.energy / kT0))
assert np.allclose(np.diag(D_flat), D_flat_law, rtol=1e-9)
for u in ([1, 0, 0], [0, 0, 1], [1, 2, 3]):
    u = np.array(u) / np.linalg.norm(u)
    q = 0.01 / (3 * a)
    decay = -bloch_slow_eigenvalue(net, q * u) / q**2
    assert abs(decay / (u @ D @ u) - 1) < 1e-4

root = np.sqrt(net.p)
sym = root[:, None] * rate_matrix(net) / root
relax = -1 / np.linalg.eigvalsh(0.5 * (sym + sym.T))[-2]
trapped = net.p[net.energy < -split - 1e-9].sum()

print("Nitrogen in ferrite, inputs")
print(f"  a = {a} nm, nu = {nu:.1e} 1/s, barrier = {barrier:.2f} eV")
print(f"  binding shell 1 = {bind1} eV, shell 2 = {bind2} eV")
print(f"  stress splitting = {split} eV, T = {T0:.0f} K, kT = {kT0:.5f} eV")
print(f"  sites in cell = {len(net.p)}, solute fraction = {100 / 54:.3f} at%")
print(f"  free jump rate w0 = {w0:.4e} 1/s")
print("Diffusivity at 800 K (cm2/s): in plane xx, normal zz")
for label, tensor in (("no solute, stressed", D_free),
                      ("solute, uncorrelated", bare),
                      ("solute, full", D),
                      ("solute, full, no stress", D_nostress)):
    print(f"  {label}: {tensor[0, 0] * CM2:.4e}, {tensor[2, 2] * CM2:.4e}")
print(f"  correlation factor xx = {D[0, 0] / bare[0, 0]:.4f},"
      f" zz = {D[2, 2] / bare[2, 2]:.4f}")
print(f"  slowest relaxation time = {relax * 1e9:.2f} ns")

# ---- kinetic Monte Carlo on the trap-containing cell


def monte_carlo(net, times, walkers):
    order = np.argsort(net.start, kind="stable")
    target = net.end[order].reshape(-1, 4)
    move = net.disp[order].reshape(-1, 4, 3)
    rates = net.w[order].reshape(-1, 4)
    total = rates.sum(1)
    cumulative = (np.cumsum(rates, 1) / total[:, None])[:, :3]
    site = rng.choice(len(net.p), size=walkers, p=net.p)
    place = np.zeros((walkers, 3))
    now, record, jumps = 0.0, [], 0
    for t in times:
        clock = np.full(walkers, now)
        active = np.arange(walkers)
        while active.size:
            wait = rng.exponential(size=active.size) / total[site[active]]
            clock[active] += wait
            active = active[clock[active] < t]
            s = site[active]
            draw = rng.random(active.size)
            pick = (draw[:, None] > cumulative[s]).sum(1)
            place[active] += move[s, pick]
            site[active] = target[s, pick]
            jumps += active.size
        record.append(place.copy())
        now = t                 # exponential waits have no memory
    return record, jumps


walkers = 30000
times = np.array([1.0, 20.0, 80.0]) / w0
record, jumps = monte_carlo(net, times, walkers)
print(f"Monte Carlo: {walkers} walkers, {jumps / walkers:.1f} jumps each")
print("  time (ns): zz mean square (nm2) MC, standard error, formula")
for t, x in zip(times, record):
    mean = (x**2).mean(0)
    error = (x**2).std(0) / np.sqrt(walkers)
    predicted = msd_formula(net, D, chi, t)
    assert np.all(np.abs(mean - predicted) < 4.5 * error)
    print(f"  {t * 1e9:.1f}: {mean[2]:.5f}, {error[2]:.5f}, {predicted[2]:.5f}")
span = 2 * (times[2] - times[1])
gain = (record[2]**2 - record[1]**2) / span
D_mc, err_mc = gain.mean(0), gain.std(0) / np.sqrt(walkers)
late = (msd_formula(net, D, chi, times[2])
        - msd_formula(net, D, chi, times[1])) / span
assert np.all(np.abs(late - np.diag(D)) < err_mc)
assert np.all(np.abs(D_mc - np.diag(D)) < 4.5 * err_mc)
assert np.all(np.abs(D_mc - np.diag(bare)) > 8 * err_mc)
for axis, name in ((0, "xx"), (2, "zz")):
    print(f"  late slope D_{name} = {D_mc[axis] * CM2:.3e}"
          f" +- {err_mc[axis] * CM2:.1e} cm2/s")

# ---- temperature and depth
print("Temperature (K): D_zz no solute, D_zz solute (cm2/s), factor zz")
for T in (700.0, 800.0, 900.0):
    free_T = solve_corrector(ferrite(3, [], T))[0][2, 2]
    D_T, bare_T, _ = solve_corrector(ferrite(3, one, T))
    print(f"  {T:.0f}: {free_T * CM2:.3e}, {D_T[2, 2] * CM2:.3e},"
          f" {D_T[2, 2] / bare_T[2, 2]:.4f}")


def activation(solutes):
    lo, hi = (np.log(solve_corrector(ferrite(3, solutes, T))[0][2, 2])
              for T in (T0 - 1, T0 + 1))
    return K_EV * (hi - lo) / (1 / (T0 - 1) - 1 / (T0 + 1))


print(f"Apparent activation energy at 800 K: no solute {activation([]):.4f} eV,"
      f" solute {activation(one):.4f} eV")
hours = 10.0
depth = 2 * np.sqrt(D[2, 2] * hours * 3600) * 1e-3
depth_free = 2 * np.sqrt(D_free[2, 2] * hours * 3600) * 1e-3
print(f"Length 2 sqrt(D_zz t), {hours:.0f} h: solute {depth:.1f} um,"
      f" no solute {depth_free:.1f} um")

# ---- size of neglected effects
print("Neglected effects at 800 K")
print(f"  equal saddles instead: D_zz = {D_flat[2, 2] * CM2:.4e} cm2/s")
atoms = np.array([q for q in product(range(12), repeat=3)
                  if len({v % 2 for v in q}) == 1])
assert len(atoms) == 432
samples = []
for _ in range(10):
    chosen = atoms[rng.choice(len(atoms), 8, replace=False)]
    samples.append(solve_corrector(ferrite(6, chosen))[0][2, 2] * CM2)
print(f"  random solutes, strongest binding only (10 cells of 432 metal sites): D_zz ="
      f" {np.mean(samples):.3e}, spread {np.std(samples, ddof=1):.1e} cm2/s")
c_N, x_s = 1e-3, 1 / 54         # nitrogen and solute per metal site
K_trap = trapped / ((1 - trapped) * x_s)
c_free = brentq(lambda c: c + x_s * K_trap * c / (1 + K_trap * c) - c_N, 0, c_N)
print(f"  trapped fraction, dilute = {trapped:.4f}")
print(f"  at {100 * c_N:.1f} at% N, one N per solute: trapped fraction ="
      f" {1 - c_free / c_N:.4f}")
print(f"  Wigner tunnelling factor ="
      f" {1 + (planck * nu / (k_joule * T0))**2 / 24:.4f}")
print(f"  barrier error of 0.05 eV: factor {np.exp(0.05 / kT0):.3f} in D")
exit_rate = np.bincount(net.start, net.w).max()
print(f"  largest exit rate times 1 ps = {exit_rate * 1e-12:.2e}")
dipole = 0.9                    # rough anisotropy of the site strain
stress = split * charge / (dipole * a**3 / 2 * 1e-27) * 1e-9
print(f"  stress for the splitting (strain anisotropy {dipole}, rough) ="
      f" {stress:.2f} GPa")

print("tests ok")
```

Output:

```
Two-site chain, spacing 1, rates 1 and 4 (reduced units)
  uncorrelated D = 2.5000, full D = 1.6000
  corrector on the two sites = -0.3000, 0.3000
Nitrogen in ferrite, inputs
  a = 0.29 nm, nu = 1.0e+13 1/s, barrier = 0.80 eV
  binding shell 1 = 0.15 eV, shell 2 = 0.25 eV
  stress splitting = 0.05 eV, T = 800 K, kT = 0.06894 eV
  sites in cell = 162, solute fraction = 1.852 at%
  free jump rate w0 = 9.1248e+07 1/s
Diffusivity at 800 K (cm2/s): in plane xx, normal zz
  no solute, stressed: 1.3564e-08, 9.4383e-09
  solute, uncorrelated: 9.0015e-09, 6.2636e-09
  solute, full: 4.9745e-09, 3.5888e-09
  solute, full, no stress: 4.7448e-09, 4.7448e-09
  correlation factor xx = 0.5526, zz = 0.5730
  slowest relaxation time = 41.78 ns
Monte Carlo: 30000 walkers, 202.2 jumps each
  time (ns): zz mean square (nm2) MC, standard error, formula
  11.0: 0.01188, 0.00016, 0.01190
  219.2: 0.16816, 0.00191, 0.16835
  876.7: 0.64244, 0.00611, 0.64033
  late slope D_xx = 4.989e-09 +- 5.9e-11 cm2/s
  late slope D_zz = 3.606e-09 +- 4.4e-11 cm2/s
Temperature (K): D_zz no solute, D_zz solute (cm2/s), factor zz
  700: 1.704e-09, 4.522e-10, 0.4581
  800: 9.438e-09, 3.589e-09, 0.5730
  900: 3.567e-08, 1.731e-08, 0.6633
Apparent activation energy at 800 K: no solute 0.8254 eV, solute 0.9872 eV
Length 2 sqrt(D_zz t), 10 h: solute 227.3 um, no solute 368.7 um
Neglected effects at 800 K
  equal saddles instead: D_zz = 2.3603e-09 cm2/s
  random solutes, strongest binding only (10 cells of 432 metal sites): D_zz = 3.749e-09, spread 1.7e-10 cm2/s
  trapped fraction, dilute = 0.7777
  at 0.1 at% N, one N per solute: trapped fraction = 0.7703
  Wigner tunnelling factor = 1.0150
  barrier error of 0.05 eV: factor 2.065 in D
  largest exit rate times 1 ps = 1.12e-03
  stress for the splitting (strain anisotropy 0.9, rough) = 0.73 GPa
tests ok
```
